# How a positive squared-slope term sharpens mound crests and flattens valleys: test program

```python
"""Second harmonic of growth mounds caused by the term lambda*(slope^2)_xx.

Model: h_t = -nu*h_xx - K*h_xxxx + lam*((h_x)^2)_xx, h = height about its mean.
Result under test: a mound array A*cos(kx) acquires B*cos(2kx) with
  B = 2*lam*k^4*A0^2*(exp(2*s1*t)-exp(s2*t))/(2*s1-s2),
s1, s2 = linear growth rates at k and 2k. B has the sign of lam, so lam > 0
sharpens crests and flattens valleys. At the fastest k, B -> lam*A^2/(5K).
Steady mounds obey K/2*(crest^2-valley^2) = 2*lam*integral(m*m'^2), where
crest and valley are curvatures, m = h_x, integral from valley to crest.
Units: nm and s.
"""
import numpy as np
from scipy.integrate import solve_ivp, simpson
from scipy.constants import nano, angstrom

# Round, rough parameters for slow metal homoepitaxy
nu = 0.05            # nm^2/s, destabilising slope current
K = 4.0              # nm^4/s, smoothing
lam = 2.0            # nm^3/s, symmetry-breaking term
speed = 0.01         # nm/s, growth speed
layer = 0.2          # nm, step height
terrace = 3.0        # nm, largest terrace width
A_start, A_obs = 0.05, 0.4   # nm, first-harmonic amplitudes


def rate(q):
    return nu * q**2 - K * q**4


def evolve(c1, k, t_end, modes=12, lam_=lam, extra=None, square=None,
           stop=None):
    """Galerkin solution for cosine coefficients of the full equation.
    extra(m): slope current beyond nu*m; square(m): replaces m^2."""
    n = np.arange(1, modes + 1)
    points = 4 * modes
    theta = 2 * np.pi * (np.arange(points) + 0.5) / points
    S, C = np.sin(np.outer(n, theta)), np.cos(np.outer(n, theta))
    linear = rate(n * k)

    def rhs(t, c):
        m = -(c * n * k) @ S
        sq = m**2 if square is None else square(m)
        out = linear * c - lam_ * (n * k)**2 * 2 / points * (C @ sq)
        if extra is not None:
            out = out - n * k * 2 / points * (S @ extra(m))
        return out

    events = None
    if stop is not None:
        def reached(t, c):
            return c[0] - stop
        reached.terminal = True
        events = reached
    start = np.zeros(modes)
    start[0] = c1
    sol = solve_ivp(rhs, (0, t_end), start, method="LSODA", rtol=1e-9,
                    atol=1e-13, events=events)
    assert sol.success
    if stop is not None:
        assert sol.status == 1, "target amplitude not reached"
    return sol.t[-1], sol.y[:, -1]


def curvatures(c, k):
    n = np.arange(1, len(c) + 1)
    weights = (n * k)**2 * c
    return weights.sum(), -(weights * (-1.0)**n).sum()


k_fast = np.sqrt(nu / (2 * K))
period = 2 * np.pi / k_fast
s1, s2 = rate(k_fast), rate(2 * k_fast)
q_scan = np.linspace(0.2, 2, 20001) * k_fast
assert abs(q_scan[np.argmax(rate(q_scan))] / k_fast - 1) < 1e-3

# Time-dependent second harmonic, on both sides of k^2 = nu/(7K)
worst = 0.0
for ratio in (0.4, 0.7, 1.0, 1.3, 1.6):
    k = ratio * k_fast
    t = 1 / s1
    a, b = 2 * rate(k), rate(2 * k)
    predicted = (2 * lam * k**4 * 0.01**2
                 * (np.exp(a * t) - np.exp(b * t)) / (a - b))
    c = evolve(0.01, k, t)[1]
    assert c[1] > 0
    worst = max(worst, abs(c[1] / predicted - 1))
assert worst < 1e-3

# Worked example at the fastest-growing wave number
B = lam * A_obs**2 / (5 * K)
crest, valley = k_fast**2 * (A_obs + 4 * B), k_fast**2 * (A_obs - 4 * B)
long_time = 20 / s1
t_obs, c = evolve(A_start, k_fast, long_time, stop=A_obs)
crest_num, valley_num = curvatures(c, k_fast)
assert abs(c[1] / B - 1) < 0.05          # next order is (lam*A/K)^2 = 0.04
assert abs(crest_num / crest - 1) < 0.05
assert abs(valley_num / valley - 1) < 0.05
c_fine = evolve(A_start, k_fast, long_time, modes=18, stop=A_obs)[1]
mode_shift = abs(c_fine[1] - c[1])
assert mode_shift < 1e-5 * B

# Share of the period above the mean height
phase = 2 * np.pi * (np.arange(200000) + 0.5) / 200000
profile = sum(cn * np.cos((i + 1) * phase) for i, cn in enumerate(c))
above_num = np.mean(profile > 0)
above = 0.5 - B / (np.pi * A_obs)
assert abs(above_num - above) < 2e-3

# Reversed lambda: odd harmonics stay, even harmonics change sign
c_neg = evolve(A_start, k_fast, long_time, lam_=-lam, stop=A_obs)[1]
signs = (-1.0)**np.arange(len(c))
assert np.allclose(c_neg, signs * c, atol=1e-7)
crest_neg, valley_neg = curvatures(c_neg, k_fast)
assert crest_neg < valley_neg

# Steady mounds: exact curvature identity, without and with slope selection
m_select = 0.1


def cubic_current(m):
    return -nu * m**3 / m_select**2


steady = []
for current in (None, cubic_current):
    cs = evolve(A_obs, k_fast, 40 / s1, modes=24, extra=current)[1]
    cc, cv = curvatures(cs, k_fast)
    x = np.linspace(period / 2, period, 4001)
    n = np.arange(1, len(cs) + 1)
    angle = np.outer(n * k_fast, x)
    m = -(cs * n * k_fast) @ np.sin(angle)
    dm = -(cs * (n * k_fast)**2) @ np.cos(angle)
    assert m[1:-1].min() > 0
    left = K / 2 * (cc**2 - cv**2)
    right = 2 * lam * simpson(m * dm**2, x=x)
    assert abs(left / right - 1) < 1e-4
    assert cc > cv > 0
    steady.append((cc, cv, m.max(), left, right))

# Step train with symmetric attachment against its continuum equation
N = 60
idx = np.arange(N)


def step_position(j):
    return terrace * (j + 0.3 * N / (2 * np.pi) * np.sin(2 * np.pi * j / N))


def d_index(f):
    freq = 2j * np.pi * np.fft.fftfreq(N, 1 / N) / N
    return np.fft.ifft(freq * np.fft.fft(f)).real


width = terrace + d_index(step_position(idx) - terrace * idx)
velocity = speed / layer * (step_position(idx + 1) - step_position(idx - 1)) / 2
height_rate = layer / width * velocity - speed
continuum = speed / 12 * d_index(d_index(width**2) / width) / width
step_error = np.max(abs(height_rate - continuum)) / np.max(abs(continuum))
assert step_error < 5e-3


def capped(m2):
    return speed / 12 / (1 / terrace**2 + m2 / layer**2)


lam_step = -speed * terrace**4 / (12 * layer**2)
assert abs((capped(1e-7) - capped(0)) / 1e-7 / lam_step - 1) < 1e-3

# Neglected effect: saturation of both slope functions at large slope
m_sat = layer / terrace


def saturated_current(m):
    return nu * (m / (1 + (m / m_sat)**2) - m)


def saturated_square(m):
    return m**2 / (1 + (m / m_sat)**2)


B_current = evolve(A_start, k_fast, long_time, extra=saturated_current,
                   stop=A_obs)[1][1]
B_square = evolve(A_start, k_fast, long_time, square=saturated_square,
                  stop=A_obs)[1][1]
B_both = evolve(A_start, k_fast, long_time, extra=saturated_current,
                square=saturated_square, stop=A_obs)[1][1]
assert min(B_current, B_square, B_both) > 0

# Neglected effect: shot noise in the second harmonic, for a periodic cell of
# area period^2. On an extended film, noise-grown unstable waves that do not fit
# the period add to the noise of a single mound.
atom = layer**3
area = period**2
noise = np.sqrt(speed * atom / (area * abs(s2)))
rng = np.random.default_rng(5)
columns, samples = 32, 2000
dt = 0.05 / abs(s2)
wave = np.cos(4 * np.pi * (np.arange(columns) + 0.5) / columns)
mean_atoms = speed * dt * area / columns / atom
amp = np.zeros(samples)
for _ in range(100):
    atoms = rng.poisson(mean_atoms, (samples, columns))
    kick = 2 / columns * (atoms * atom * columns / area) @ wave
    amp = amp * np.exp(s2 * dt) + kick * np.exp(s2 * dt / 2)
noise_num = amp.std()
assert abs(noise_num / noise - 1) < 0.08   # sampling error about 1.6 percent


# Neglected effect: two-dimensional order of the mounds
def forcing(degrees, cell_x, cell_y, harmonic):
    """Coefficient of cos(harmonic*k*x) in lam*Laplacian(|grad h|^2)."""
    gx = np.arange(64) / 64 * cell_x / k_fast
    gy = np.arange(64) / 64 * cell_y / k_fast
    X, Y = np.meshgrid(gx, gy, indexing="ij")
    hx, hy = np.zeros_like(X), np.zeros_like(X)
    for angle_deg in degrees:
        kx = k_fast * np.cos(np.radians(angle_deg))
        ky = k_fast * np.sin(np.radians(angle_deg))
        s = -A_obs * np.sin(kx * X + ky * Y)
        hx += kx * s
        hy += ky * s
    q = harmonic * k_fast
    return -lam * q**2 * 2 * np.mean((hx**2 + hy**2) * np.cos(q * X))


ridge_force = 2 * lam * A_obs**2 * k_fast**4
square_force = forcing((0, 90), 2 * np.pi, 2 * np.pi, 2)
assert abs(square_force / ridge_force - 1) < 1e-10
assert abs(forcing((0, 90), 2 * np.pi, 2 * np.pi, 1)) < 1e-10 * ridge_force
hex_shift = forcing((0, 120, 240), 4 * np.pi, 4 * np.pi / np.sqrt(3), 1) \
    / (s1 * A_obs)
assert abs(hex_shift / (-lam * A_obs / (2 * K)) - 1) < 1e-10

to_angstrom = nano / angstrom
print(f"nu = {nu} nm^2/s")
print(f"K = {K} nm^4/s")
print(f"lambda = {lam} nm^3/s")
print(f"growth speed = {speed} nm/s")
print(f"step height = {layer} nm")
print(f"largest terrace width = {terrace} nm")
print(f"starting amplitude = {A_start} nm")
print(f"observed amplitude A = {A_obs} nm")
print(f"fastest wave number = {k_fast:.5f} 1/nm")
print(f"mound period = {period:.2f} nm")
print(f"growth rate at k = {s1:.4e} 1/s")
print(f"growth rate at 2k = {s2:.4e} 1/s")
print(f"locking limit sqrt(nu/7K) = {np.sqrt(nu / (7 * K)):.5f} 1/nm")
print(f"worst relative error of B(t), five k = {worst:.1e}")
print(f"time to reach A (numerical) = {t_obs:.0f} s")
print(f"film grown in that time = {t_obs * speed:.1f} nm")
print(f"largest slope A*k = {A_obs * k_fast:.4f}")
print(f"B, formula = {B:.5f} nm = {B * to_angstrom:.4f} angstrom")
print(f"B, numerical = {c[1]:.5f} nm = {c[1] * to_angstrom:.4f} angstrom")
print(f"shift of B from 12 to 18 modes = {mode_shift:.1e} nm")
print(f"crest curvature, formula = {crest:.6f} 1/nm")
print(f"crest curvature, numerical = {crest_num:.6f} 1/nm")
print(f"valley curvature, formula = {valley:.6f} 1/nm")
print(f"valley curvature, numerical = {valley_num:.6f} 1/nm")
print(f"crest/valley ratio, formula = {crest / valley:.4f}")
print(f"crest/valley ratio, numerical = {crest_num / valley_num:.4f}")
print(f"period share above mean, formula = {above:.4f}")
print(f"period share above mean, numerical = {above_num:.4f}")
print(f"reversed lambda: B = {c_neg[1]:.5f} nm")
print(f"reversed lambda: crest/valley = {crest_neg / valley_neg:.4f}")
print(f"selected slope in cubic current = {m_select}")
for name, row in zip(("linear", "cubic"), steady):
    print(f"steady, {name}: crest curvature = {row[0]:.6f} 1/nm")
    print(f"steady, {name}: valley curvature = {row[1]:.6f} 1/nm")
    print(f"steady, {name}: largest slope = {row[2]:.4f}")
    print(f"steady, {name}: identity left = {row[3]:.6e} nm^2/s")
    print(f"steady, {name}: identity right = {row[4]:.6e} nm^2/s")
print(f"step-train continuum error = {step_error:.1e}")
print(f"lambda from capped step train = {lam_step:.3f} nm^3/s")
print(f"saturation slope = {m_sat:.4f}")
print(f"(A*k/saturation slope)^2 = {(A_obs * k_fast / m_sat)**2:.3f}")
print(f"B, saturated slope current = {B_current:.5f} nm")
print(f"B, saturated lambda term = {B_square:.5f} nm")
print(f"B, both saturated = {B_both:.5f} nm")
print(f"shot noise in B, formula = {noise:.5f} nm")
print(f"shot noise in B, sampled = {noise_num:.5f} nm")
print(f"crest-to-valley height in layers = {2 * A_obs / layer:.1f}")
print(f"square/ridge forcing ratio = {square_force / ridge_force:.4f}")
print(f"hexagonal relative growth-rate shift = {hex_shift:.4f}")
print("all good")
```

Output:

```
nu = 0.05 nm^2/s
K = 4.0 nm^4/s
lambda = 2.0 nm^3/s
growth speed = 0.01 nm/s
step height = 0.2 nm
largest terrace width = 3.0 nm
starting amplitude = 0.05 nm
observed amplitude A = 0.4 nm
fastest wave number = 0.07906 1/nm
mound period = 79.48 nm
growth rate at k = 1.5625e-04 1/s
growth rate at 2k = -1.2500e-03 1/s
locking limit sqrt(nu/7K) = 0.04226 1/nm
worst relative error of B(t), five k = 9.9e-05
time to reach A (numerical) = 13359 s
film grown in that time = 133.6 nm
largest slope A*k = 0.0316
B, formula = 0.01600 nm = 0.1600 angstrom
B, numerical = 0.01587 nm = 0.1587 angstrom
shift of B from 12 to 18 modes = 2.1e-13 nm
crest curvature, formula = 0.002900 1/nm
crest curvature, numerical = 0.002951 1/nm
valley curvature, formula = 0.002100 1/nm
valley curvature, numerical = 0.002147 1/nm
crest/valley ratio, formula = 1.3810
crest/valley ratio, numerical = 1.3746
period share above mean, formula = 0.4873
period share above mean, numerical = 0.4874
reversed lambda: B = -0.01587 nm
reversed lambda: crest/valley = 0.7275
selected slope in cubic current = 0.1
steady, linear: crest curvature = 0.088746 1/nm
steady, linear: valley curvature = 0.012469 1/nm
steady, linear: largest slope = 0.3538
steady, linear: identity left = 1.544087e-02 nm^2/s
steady, linear: identity right = 1.544115e-02 nm^2/s
steady, cubic: crest curvature = 0.009283 1/nm
steady, cubic: valley curvature = 0.005615 1/nm
steady, cubic: largest slope = 0.0782
steady, cubic: identity left = 1.092808e-04 nm^2/s
steady, cubic: identity right = 1.092808e-04 nm^2/s
step-train continuum error = 5.5e-04
lambda from capped step train = -1.687 nm^3/s
saturation slope = 0.0667
(A*k/saturation slope)^2 = 0.225
B, saturated slope current = 0.01356 nm
B, saturated lambda term = 0.01338 nm
B, both saturated = 0.01136 nm
shot noise in B, formula = 0.00318 nm
shot noise in B, sampled = 0.00320 nm
crest-to-valley height in layers = 4.0
square/ridge forcing ratio = 1.0000
hexagonal relative growth-rate shift = -0.1000
all good
```
